**Ewald energy of two-dimensional Wigner crystals**

The program evaluates the energy per ion $E=-c\,q^2\sqrt n/(4\pi\varepsilon)$, where $q$ is the ion charge, $n$ the areal density, $\varepsilon$ the permittivity and $c$ a constant of the lattice. It finds $c=1.960516$ for the triangular and $1.950132$ for the square lattice. It asserts that the Ewald result does not depend on the splitting parameter and agrees with direct real-space sums, also for an oblique lattice; finite blocks of neutral cells give a further comparison for the square lattice. It also asserts that the triangular lattice is lowest in a scan of shapes, and that the square lowers its energy by rhombic shear and raises it by rectangular stretching. Further assertions cover the Fourier transform, the restoring force on one ion, the wall-separation energy, the lateral potential above a lattice and the dielectric boundary condition. For trivalent ions at a wall charge of 20 µC/cm², the output gives −210.1 meV and −209.0 meV per ion, a gap of 0.043 $k_BT$. The sized corrections show that thermal motion and discrete wall charges far outweigh this gap.

## Verification by program

```python
"""
Result under test: ions of charge q on a 2D Bravais lattice of areal density n,
with a uniform neutralising background in the same plane, have the energy
    E = -c q^2 sqrt(n) / (4 pi eps),   c = 2 - sum' erfc(sqrt(pi) s)/s,
s = (distance to another ion)*sqrt(n).  The triangular lattice has a larger c
than the square one.
Symbols: alpha = Ewald splitting parameter, G = reciprocal lattice vector,
phi = potential at an ion from everything else, in units q sqrt(n)/(4 pi eps),
so c = -phi/2.  Lattice routines work at density 1 (lengths times sqrt(n)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc, j0

ROOT_PI = np.sqrt(np.pi)


def make_cell(x, y):
    """Rows are the lattice vectors (1,0) and (x,y), scaled to unit area."""
    return np.array([[1.0, 0.0], [x, y]]) / np.sqrt(y)


def lattice_points(cell, rmax):
    """All lattice vectors no longer than rmax, origin included."""
    inverse = np.linalg.inv(cell)
    b1, b2 = np.ceil(rmax * np.linalg.norm(inverse, axis=0)).astype(int)
    i, j = np.meshgrid(np.arange(-b1, b1 + 1), np.arange(-b2, b2 + 1))
    points = np.column_stack([i.ravel(), j.ravel()]) @ cell
    return points[np.hypot(points[:, 0], points[:, 1]) <= rmax]


def without_origin(points):
    return points[np.hypot(points[:, 0], points[:, 1]) > 1e-9]


def distances(cell, rmax):
    points = without_origin(lattice_points(cell, rmax))
    return np.hypot(points[:, 0], points[:, 1])


def reciprocal(cell):
    return 2 * np.pi * np.linalg.inv(cell).T


def ewald_potential(cell, alpha, shift=(0.0, 0.0), reach=6.0):
    """Potential felt by the ion of the origin when it is moved by shift."""
    shift = np.array(shift)
    others = without_origin(lattice_points(cell, reach / alpha + 1.0)) - shift
    r = np.hypot(others[:, 0], others[:, 1])
    g_vec = without_origin(lattice_points(reciprocal(cell), 2 * alpha * reach))
    g = np.hypot(g_vec[:, 0], g_vec[:, 1])
    moved = np.hypot(*shift)
    own = erf(alpha * moved) / moved if moved > 0 else 2 * alpha / ROOT_PI
    smooth = 2 * np.pi * np.sum(np.cos(g_vec @ shift) * erfc(g / (2 * alpha)) / g)
    return np.sum(erfc(alpha * r) / r) + smooth - own - 2 * ROOT_PI / alpha


def c_short(cell):
    """Constant c from the single rapidly converging sum."""
    s = distances(cell, 4.5)
    return 2 - np.sum(erfc(ROOT_PI * s) / s)


def direct_potential(cell, shift=(0.0, 0.0), height=0.0):
    """Lattice sum of 1/distance minus background integral, Gaussian cutoff,
    extrapolated to infinite cutoff length (leading error is 1/length^2)."""
    values = []
    for length in (15.0, 30.0):
        p = lattice_points(cell, 6 * length + 2)
        if height == 0.0:
            p = without_origin(p)
        r2 = np.sum((p - np.array(shift)) ** 2, axis=1)
        ions = np.sum(np.exp(-r2 / length**2) / np.sqrt(r2 + height**2))
        background = (np.pi**1.5 * length * np.exp((height / length) ** 2)
                      * erfc(height / length))
        values.append(ions - background)
    return (4 * values[1] - values[0]) / 3


def plane_sum(cell, height, shift=(0.0, 0.0)):
    """Lateral part of the potential at a height above a lattice of charges."""
    g_vec = without_origin(lattice_points(reciprocal(cell), 40 / height))
    g = np.hypot(g_vec[:, 0], g_vec[:, 1])
    return 2 * np.pi * np.sum(np.cos(g_vec @ np.array(shift))
                              * np.exp(-g * height) / g)


triangular = make_cell(0.5, np.sqrt(3) / 2)
square = make_cell(0.0, 1.0)
oblique = make_cell(0.23, 1.31)
c_tri, c_sq = c_short(triangular), c_short(square)

# --- Fourier transform of the short-range part, by quadrature
for g_test, a_test in ((1.7, 0.9), (5.0, 1.6)):
    numeric = quad(lambda r: 2 * np.pi * j0(g_test * r) * erfc(a_test * r),
                   0, 8 / a_test, limit=200)[0]
    assert abs(numeric - 2 * np.pi * erf(g_test / (2 * a_test)) / g_test) < 1e-8

# --- Ewald result: independent of alpha, equal to the short sum and to the
#     direct real-space sum, also for a lattice without special symmetry
alpha_spread = 0.0
direct_c = []
for cell in (triangular, square, oblique):
    results = [-ewald_potential(cell, a) / 2 for a in (1.0, ROOT_PI, 3.0)]
    alpha_spread = max(alpha_spread, max(results) - min(results))
    assert abs(results[0] - c_short(cell)) < 1e-11
    direct_c.append(-direct_potential(cell) / 2)
    assert abs(direct_c[-1] - c_short(cell)) < 2e-6
assert alpha_spread < 1e-11
cutoff_shift = abs(ewald_potential(triangular, ROOT_PI, reach=4.0)
                   - ewald_potential(triangular, ROOT_PI, reach=6.0)) / 2
assert cutoff_shift < 1e-6


# --- Finite blocks of neutral square cells
def plate_potential(x, y, side):
    """Potential in the plane of a square plate with unit charge density."""
    def corner(u, v):
        return u * np.arcsinh(v / abs(u)) + v * np.arcsinh(u / abs(v))
    h = side / 2
    return (corner(h - x, h - y) - corner(-h - x, h - y)
            - corner(h - x, -h - y) + corner(-h - x, -h - y))


nodes, weights = np.polynomial.legendre.leggauss(8)
nodes, weights = nodes / 2, weights / 2
mean_potential, block_phi = [], []
sides = (101, 301)
for side in sides:
    cell_mean = sum(wx * wy * plate_potential(x, y, side)
                    for x, wx in zip(nodes, weights)
                    for y, wy in zip(nodes, weights))
    mean_potential.append(plate_potential(0.0, 0.0, side) - cell_mean)
    k = np.arange(-(side // 2), side // 2 + 1)
    r = np.hypot(*np.meshgrid(k, k)).ravel()
    block_phi.append(np.sum(1 / r[r > 0]) - plate_potential(0.0, 0.0, side))


def extrapolate(values):
    return (sides[1] * values[1] - sides[0] * values[0]) / (sides[1] - sides[0])


# mean potential in the plane falls to zero as 1/side
assert abs(mean_potential[0]) > 1e-3 > 0.5 * abs(mean_potential[1])
assert abs(extrapolate(mean_potential)) < 1e-6
c_block = -extrapolate(block_phi) / 2
assert abs(c_block - c_sq) < 1e-5

# --- Triangular lattice lowest in a scan; the square is a saddle
scan = [(-c_short(make_cell(x, np.sqrt(1 - x * x) * f)), x, f)
        for x in np.linspace(0, 0.5, 11) for f in np.linspace(1, 2, 11)]
best = min(scan)
assert abs(best[1] - 0.5) < 1e-12 and abs(best[2] - 1) < 1e-12
angles = np.radians(np.arange(90, 59, -2))
rhombic = np.array([-c_short(make_cell(np.cos(t), np.sin(t))) for t in angles])
assert np.all(np.diff(rhombic) < 0)
rectangular = np.array([-c_short(make_cell(0.0, y))
                        for y in np.arange(1.0, 1.51, 0.05)])
assert np.all(np.diff(rectangular) > 0)

# --- Restoring force on one ion with its neighbours fixed
r_far = 250.0
inverse_cubes = np.sum(distances(triangular, r_far) ** -3) + 2 * np.pi / r_far
step = 0.01
laplacian = (sum(ewald_potential(triangular, ROOT_PI, s) for s in
                 ((step, 0), (-step, 0), (0, step), (0, -step)))
             - 4 * ewald_potential(triangular, ROOT_PI)) / step**2
assert abs(laplacian / inverse_cubes - 1) < 2e-4

# --- Lateral potential above a lattice, against the real-space sum
for cell, shift in ((triangular, (0.0, 0.0)), (square, (0.5, 0.5)),
                    (oblique, (0.2, 0.3))):
    assert abs(plane_sum(cell, 0.5, shift)
               - direct_potential(cell, shift, 0.5)) < 5e-6

# --- Separating ions and background by a distance costs 2 pi n d
gap_test = 0.7
numeric = quad(lambda r: 2 * np.pi * (1 - r / np.hypot(r, gap_test)),
               0, np.inf, limit=200)[0]
assert abs(numeric - 2 * np.pi * gap_test) < 1e-5

# ------------------------------------------------------------ worked example
sigma_uC = 20.0        # surface charge, uC/cm2
valence = 3
eps_water, eps_solid = 78.0, 4.0
temperature = 298.15   # K
distance_nm = 0.4      # ion centre to surface charge
salt_mM = 10.0         # monovalent salt, mmol/L = mol/m3

e = const.e
kT = const.k * temperature
meV = 1e-3 * e
kT_meV = kT / meV
eps = eps_water * const.epsilon_0
density = sigma_uC * 1e-2 / (valence * e)            # 1/m2
root_n = np.sqrt(density)
scale = (valence * e) ** 2 * root_n / (4 * np.pi * eps) / meV
E_tri, E_sq = -c_tri * scale, -c_sq * scale
gap = E_sq - E_tri
spacing_tri = np.min(distances(triangular, 2)) / root_n * 1e9
spacing_sq = 1 / root_n * 1e9
coupling = ROOT_PI * scale / kT_meV

# thermal displacement in the cage of fixed neighbours (two directions)
spring = 0.5 * inverse_cubes * scale                 # meV, lengths in 1/sqrt(n)
rms_nm = np.sqrt(2 * kT_meV / spring) / root_n * 1e9

# distance from the wall and dielectric images
d = distance_nm * 1e-9 * root_n
separation_energy = 2 * np.pi * d * scale
contrast = (eps_water - eps_solid) / (eps_water + eps_solid)


def water_side(z):
    return (1 / np.hypot(0.8, z - 0.5)
            + contrast / np.hypot(0.8, z + 0.5)) / eps_water


def solid_side(z):
    return (1 + contrast) / np.hypot(0.8, z - 0.5) / eps_water


dz = 1e-4
flux_water = eps_water * (water_side(dz) - water_side(-dz)) / (2 * dz)
flux_solid = eps_solid * (solid_side(dz) - solid_side(-dz)) / (2 * dz)
assert abs(flux_water - flux_solid) < 1e-6           # no free charge at wall
image_tri = 0.5 * contrast * plane_sum(triangular, 2 * d) * scale
image_sq = 0.5 * contrast * plane_sum(square, 2 * d) * scale

# corrugation above a square array of elementary surface charges
root_ns = np.sqrt(sigma_uC * 1e-2 / e)
h_s = distance_nm * 1e-9 * root_ns
corrugation = (valence * e**2 * root_ns / (4 * np.pi * eps) / meV
               * (1 + contrast)
               * (plane_sum(square, h_s) - plane_sum(square, h_s, (0.5, 0.5))))


# screening by added salt
def screened_gap(kappa):
    """Half the difference of screened sums, square minus triangular."""
    sums = []
    for cell in (square, triangular):
        r = distances(cell, 35 / kappa)
        sums.append(np.sum(np.exp(-kappa * r) / r))
    return 0.5 * (sums[0] - sums[1])


assert abs(screened_gap(0.1) / (c_tri - c_sq) - 1) < 0.01
debye_m = np.sqrt(eps * kT / (2 * salt_mM * const.N_A * e**2))
gap_salt = screened_gap(1 / (debye_m * root_n)) * scale

# the physical conclusions drawn from the numbers
assert 0 < gap < 0.1 * kT_meV
assert image_sq > image_tri > 0
assert corrugation > gap

s1 = np.min(distances(triangular, 2))
print("LATTICE CONSTANTS (dimensionless)")
print(f"triangular: nearest s = {s1:.6f}")
for name, s, m in (("triangular shell 1", s1, 6),
                   ("triangular shell 2", np.sqrt(3) * s1, 6),
                   ("square shell 1", 1.0, 4),
                   ("square shell 2", np.sqrt(2), 4)):
    print(f"{name}: {m} erfc(sqrt(pi) s)/s = {m*erfc(ROOT_PI*s)/s:.7f}")
print(f"c triangular = {c_tri:.8f}")
print(f"c square = {c_sq:.8f}")
print(f"c difference = {c_tri - c_sq:.8f}")
print(f"relative difference = {100*(c_tri/c_sq - 1):.4f} %")
print(f"c triangular, direct sum = {direct_c[0]:.7f}")
print(f"c square, direct sum = {direct_c[1]:.7f}")
print(f"c square, neutral blocks = {c_block:.7f}")
print(f"largest spread of c with alpha = {alpha_spread:.1e}")
print(f"shift of c, cutoff 4 to 6 = {cutoff_shift:.1e}")
print(f"c rhombus 80 degrees = {-rhombic[5]:.6f}")
print(f"c rectangle, aspect 1.10 = {-rectangular[2]:.6f}")
print("EXAMPLE INPUTS")
print(f"surface charge = {sigma_uC:.1f} uC/cm2, valence = {valence}")
print(f"permittivity water = {eps_water:.0f}, solid = {eps_solid:.0f}")
print(f"temperature = {temperature:.2f} K, kT = {kT_meV:.3f} meV")
print(f"wall distance = {distance_nm:.2f} nm, salt = {salt_mM:.0f} mmol/L")
print("EXAMPLE RESULTS")
print(f"ion density = {density*1e-18:.4f} nm^-2")
print(f"spacing triangular = {spacing_tri:.3f} nm")
print(f"spacing square = {spacing_sq:.3f} nm")
print(f"energy scale q^2 sqrt(n)/(4 pi eps) = {scale:.3f} meV")
print(f"E triangular = {E_tri:.3f} meV = {E_tri/kT_meV:.3f} kT")
print(f"E square = {E_sq:.3f} meV = {E_sq/kT_meV:.3f} kT")
print(f"gap square - triangular = {gap:.3f} meV = {gap/kT_meV:.4f} kT")
print(f"cutoff shift of E triangular = {cutoff_shift*scale:.1e} meV")
print("NEGLECTED EFFECTS")
print(f"coupling q^2 sqrt(pi n)/(4 pi eps kT) = {coupling:.2f}")
print(f"sum of 1/s^3, triangular = {inverse_cubes:.4f}")
print(f"rms displacement, fixed neighbours = {rms_nm:.3f} nm")
print(f"rms displacement / spacing = {rms_nm/spacing_tri:.3f}")
print(f"wall separation energy = {separation_energy:.1f} meV")
print(f"dielectric contrast = {contrast:.4f}")
print(f"image energy triangular = {image_tri:.2f} meV")
print(f"image energy square = {image_sq:.2f} meV")
print(f"gap with images = {gap + image_sq - image_tri:.3f} meV")
print(f"surface charge spacing = {1e9/root_ns:.3f} nm")
print(f"corrugation, top to hollow = {corrugation:.1f} meV")
print(f"Debye length = {debye_m*1e9:.2f} nm")
print(f"gap with salt screening = {gap_salt:.3f} meV")
print("ALL CHECKS PASSED")
```

It prints:

```
LATTICE CONSTANTS (dimensionless)
triangular: nearest s = 1.074570
triangular shell 1: 6 erfc(sqrt(pi) s)/s = 0.0394741
triangular shell 2: 6 erfc(sqrt(pi) s)/s = 0.0000099
square shell 1: 4 erfc(sqrt(pi) s)/s = 0.0487555
square shell 2: 4 erfc(sqrt(pi) s)/s = 0.0011109
c triangular = 1.96051579
c square = 1.95013246
c difference = 0.01038333
relative difference = 0.5324 %
c triangular, direct sum = 1.9605158
c square, direct sum = 1.9501325
c square, neutral blocks = 1.9501324
largest spread of c with alpha = 2.2e-16
shift of c, cutoff 4 to 6 = 2.2e-12
c rhombus 80 degrees = 1.952248
c rectangle, aspect 1.10 = 1.947248
EXAMPLE INPUTS
surface charge = 20.0 uC/cm2, valence = 3
permittivity water = 78, solid = 4
temperature = 298.15 K, kT = 25.693 meV
wall distance = 0.40 nm, salt = 10 mmol/L
EXAMPLE RESULTS
ion density = 0.4161 nm^-2
spacing triangular = 1.666 nm
spacing square = 1.550 nm
energy scale q^2 sqrt(n)/(4 pi eps) = 107.176 meV
E triangular = -210.121 meV = -8.178 kT
E square = -209.008 meV = -8.135 kT
gap square - triangular = 1.113 meV = 0.0433 kT
cutoff shift of E triangular = 2.3e-10 meV
NEGLECTED EFFECTS
coupling q^2 sqrt(pi n)/(4 pi eps kT) = 7.39
sum of 1/s^3, triangular = 8.8927
rms displacement, fixed neighbours = 0.509 nm
rms displacement / spacing = 0.306
wall separation energy = 173.8 meV
dielectric contrast = 0.9024
image energy triangular = 8.81 meV
image energy square = 9.24 meV
gap with images = 1.544 meV
surface charge spacing = 0.895 nm
corrugation, top to hollow = 58.5 meV
Debye length = 3.03 nm
gap with salt screening = 1.088 meV
ALL CHECKS PASSED
```
